# PT-Protected Doublets and Dirac Points in a Tetragonal Antiferromagnet

An antiferromagnet can lack both inversion $P$ and time reversal $T$ and still keep their product $PT$. A model with two sites and two spin states shows what this product enforces, what it leaves free, and which further symmetry lets two bands touch. The setting is tetragonal CuMnAs. It is represented here by a model layer whose symmetry, moments and energies are all assumed.

## The general statement

Let $G+aG$ be the magnetic little group of a wave vector $\mathbf k$ or a subgroup of it. The elements of $G$ are unitary, and $a$ is antiunitary. For electrons with spin, $G$ is a double group: it contains $\bar E$, the rotation by $2\pi$, and $T^2=\bar E$. Let $h$ be the number of elements of $G$, counted with one representative for each set of elements that differ by lattice translations. A translation by $\mathbf R$ is replaced by its phase $e^{-i\mathbf k\cdot\mathbf R}$.

For an irreducible representation $\Delta$ of $G$ with character $\chi$, Wigner's test reads

$$
\sum_{g\in G}\chi\big((ag)^2\big)=
\begin{cases}
+h & \text{no extra degeneracy},\\
-h & \Delta \text{ occurs twice in one level},\\
0 & \Delta \text{ is joined to an inequivalent partner}.
\end{cases}
$$

In the last two cases the degeneracy is twice the dimension of $\Delta$.

**PT alone.** Take $G=\{E,\bar E\}$, so $h=2$, and $a=PT$. Since $P^2=E$ and $P$ commutes with $T$, both $a^2$ and $(a\bar E)^2$ equal $\bar E$. A spin-1/2 state has $\chi(\bar E)=-1$, and the sum is $-2=-h$. Every level at every $\mathbf k$ is therefore at least a doublet. For a spinless particle $\chi(\bar E)=+1$, the sum is $+2=+h$, and no doubling follows.

The product $PT$ maps $\mathbf k$ to itself. It gives no relation between $E(\mathbf k)$ and $E(-\mathbf k)$.

## The smallest model

The layer has a square lattice of period $a_0$. Site A lies at $(a_0/4,a_0/4,z_0)$ and site B at $(-a_0/4,-a_0/4,-z_0)$, so inversion about the origin exchanges them. The moments point along $+x$ on A and along $-x$ on B. Inversion leaves a moment's direction unchanged but moves it to the other site, and time reversal flips it. Each operation alone breaks the order, and their product preserves it.

Pauli matrices $\tau_i$ act on the site (A is $\tau_z=+1$) and $\sigma_i$ on the spin. The Bloch basis is

$$
|\mathbf k,j\rangle=\sum_{\mathbf r\in j}e^{i\mathbf k\cdot\mathbf r}|\mathbf r\rangle ,
$$

up to normalisation, where $\mathbf r$ runs over the positions of sublattice $j$. In this basis $P=\tau_x$ and $T=i\sigma_yK$, each combined with $\mathbf k\to-\mathbf k$, where $K$ is complex conjugation. Hence

$$
\Theta=PT=\tau_x\,i\sigma_y K,\qquad \Theta^2=-1 .
$$

### Which matrices are allowed

Under $\Theta$, the matrices $1,\tau_x,\tau_y$ keep their sign and $\tau_z$ changes sign. The spin matrix $1$ keeps its sign and all three $\sigma_i$ change sign. The invariant products are the unit matrix and

$$
\Gamma_1=\tau_x,\quad \Gamma_2=\tau_y,\quad \Gamma_3=\tau_z\sigma_x,\quad \Gamma_4=\tau_z\sigma_y,\quad \Gamma_5=\tau_z\sigma_z .
$$

These five anticommute with one another and square to 1. The general PT-invariant Hamiltonian in this basis is

$$
H(\mathbf k)=d_0(\mathbf k)+\sum_{i=1}^{5}d_i(\mathbf k)\,\Gamma_i ,
$$

with real functions $d_i$. Because $(H-d_0)^2=\sum_i d_i^2$ and each $\Gamma_i$ has zero trace, the levels are

$$
E_\pm=d_0\pm|d|,\qquad |d|=\sqrt{\textstyle\sum_i d_i^2},
$$

each occurring twice. This agrees with the result $-h$ of the test.

### The chosen coefficients

Write $x=k_xa_0$ and $y=k_ya_0$. Hopping with amplitude $-t$ connects each site to four neighbours on the other sublattice, displaced in the plane by $(\pm a_0/2,\pm a_0/2)$. The four phases add up to $4\cos(x/2)\cos(y/2)$. Hopping with amplitude $-t'$ acts within a sublattice. A spin-orbit term $\lambda$ has opposite signs on A and B, and $J$ is the exchange energy of the electron spin with the local moment. This gives

$$
\begin{aligned}
d_0&=-2t'(\cos x+\cos y), & d_1&=-4t\cos\tfrac x2\cos\tfrac y2,\\
d_3&=J-\lambda\sin y, & d_4&=\lambda\sin x,
\end{aligned}
$$

and $d_2=d_5=0$. The doublets lie at

$$
E_\pm=d_0\pm\sqrt{16t^2\cos^2\tfrac x2\cos^2\tfrac y2+\lambda^2\sin^2x+(J-\lambda\sin y)^2}.
$$

Reversing $\mathbf k$ leaves $d_0$ unchanged, but

$$
|d(\mathbf k)|^2-|d(-\mathbf k)|^2=-4J\lambda\sin y .
$$

The bands are thus doublets everywhere, while $E(\mathbf k)\neq E(-\mathbf k)$ wherever $J\lambda\sin y\neq0$.

## Why PT does not secure a Dirac point

Two doublets meet where all five $d_i$ vanish. In a crystal the $d_i$ depend on at most three components of $\mathbf k$. The image of a smooth map from three dimensions into five has zero volume. Almost every small constant shift of the $d_i$ therefore leaves no common zero, and every such shift respects $PT$. A touching point that survives all small symmetry-preserving changes needs a symmetry beyond $PT$.

## The mirror that helps

The layer has the mirror $M$, which maps position $X$ to $a_0/2-X$. It keeps each sublattice in place. A moment is an axial vector, so its $x$ component survives this reflection, and the assumed order respects $M$.

The mirror reverses $k_x$. It therefore belongs to the little group on the two lines $x=0$ and $x=\pi$. There take the subgroup $G=\{E,\bar E,M,\bar EM\}$ of the unitary little group, with $M^2=\bar E$. It has $h=4$, and its spin-1/2 representations have $\chi(M)=\pm i$.

**Applying the test.** The product $PM$ maps $X$ to $X-a_0/2$. Its square is a translation by $-a_0$ along $x$, times $\bar E$ from the spin. With $T^2=\bar E$,

$$
(PT\,M)^2=\text{translation by }-a_0\ \longrightarrow\ e^{ix}.
$$

The element $\bar EM$ gives the same value. The elements $E$ and $\bar E$ give $-1$ each, as before. The sum is $-2+2e^{ix}$.

| Case | $h$ | Sum | Content of a doublet |
|---|---|---|---|
| General $\mathbf k$, $PT$ alone, with spin | 2 | $-2$ | same representation twice |
| Line $x=0$, $PT$ and $M$ | 4 | $0$ | mirror values $+i$ and $-i$ |
| Line $x=\pi$, $PT$ and $M$ | 4 | $-4$ | one mirror value, twice |

On $x=0$ all doublets have the same content, so $PT$ and $M$ allow two of them to mix. On $x=\pi$ a doublet with $+i,+i$ and one with $-i,-i$ cannot mix, and they can cross.

**Checking with matrices.** In the Bloch basis the mirror acts as

$$
M|x,y,j\rangle=e^{ix/2}(-i\sigma_x)|-x,y,j\rangle .
$$

At $x=\pi$ the state at $-\pi$ must be rewritten as one at $+\pi$. This brings a factor $-i$ on A and $+i$ on B. Together with $e^{i\pi/2}=i$ the factors are $+1$ on A and $-1$ on B:

$$
M_{x=0}=-i\sigma_x,\qquad M_{x=\pi}=-i\tau_z\sigma_x=-i\Gamma_3 .
$$

- On $x=0$ the mirror commutes with $\Gamma_1,\Gamma_2,\Gamma_3$. Three functions of the single variable $y$ would have to vanish together.
- On $x=\pi$ it commutes with $\Gamma_3$ and anticommutes with the other four. One function of one variable remains.

On $x=\pi$ the doublets are $d_0+d_3$, with mirror value $-i$, and $d_0-d_3$, with mirror value $+i$. For $0<J<\lambda$ the function $d_3=J-\lambda\sin y$ is positive at $y=0$ and negative at $y=\pi/2$. A continuous function that changes sign has a zero in between. Small changes that respect $PT$ and $M$ move this zero but cannot remove it.

## Closed-form Dirac points and numbers

For $0<J<\lambda$ the doublets touch at $x=\pi$ and

$$
\sin y=\frac J\lambda .
$$

There are two solutions, $y_0=\arcsin(J/\lambda)$ and $\pi-y_0$. No other touching point exists: $d_1=0$ needs $x=\pi$ or $y=\pi$, and at $y=\pi$ the term $d_3=J$ does not vanish.

Near the first point set $x=\pi+q_x$ and $y=y_0+q_y$. To first order in $q$,

$$
E_\pm=d_0(\pi,y_0)+2t'\sin y_0\,q_y\pm\sqrt{\left(4t^2\cos^2\tfrac{y_0}2+\lambda^2\right)q_x^2+\lambda^2\cos^2y_0\,q_y^2}.
$$

This is a tilted Dirac cone made of two doublets.

The assumed model energies are $t$ = 0.3 eV, $t'$ = 0.05 eV, $\lambda$ = 0.2 eV and $J$ = 0.12 eV. They place the points at $y/\pi$ = 0.205 and 0.795. At the first point the square root has the slope 0.603 eV per unit of $q_x$ and 0.160 eV per unit of $q_y$. The tilt is 0.0600 eV per unit of $q_y$.

At the opposite wave vector, $x=-\pi$ and $y=-y_0$, the terms $d_1$ and $d_4$ vanish again, but $d_3=2J$. The doublets are separated by $4J$ = 0.480 eV. The same pair of bands touches at $\mathbf k$ and is split at $-\mathbf k$.

## Turning the moments

Rotate the moments in the plane by an angle $\varphi$, with A and B still antiparallel. The exchange term becomes $J\tau_z(\sigma_x\cos\varphi+\sigma_y\sin\varphi)$, so

$$
d_3=J\cos\varphi-\lambda\sin y,\qquad d_4=J\sin\varphi+\lambda\sin x .
$$

Both terms belong to the PT-allowed set, and every level remains a doublet. The mirror $M$ reverses the $y$ component of a moment and is lost for $0<\varphi<\pi/2$.

The touching points vanish with it. The condition $d_1=0$ needs $x=\pi$ or $y=\pi$. The first leaves $d_4=J\sin\varphi\neq0$, and the second leaves $d_3=J\cos\varphi\neq0$. Along $x=\pi$ the smallest splitting is

$$
2J\sin\varphi\quad\text{at}\quad \sin y=\frac{J\cos\varphi}{\lambda}.
$$

For an assumed rotation of 10° this is 41.7 meV. The table lists the doublets of the model; $y_\varphi$ denotes the solution of the last condition between $0$ and $\pi/2$.

| Wave vector $(x,y)$ | Rotation | Lower doublet (meV) | Upper doublet (meV) |
|---|---|---|---|
| $(\pi,y_0)$ | none | 20.0 | 20.0 |
| $(-\pi,-y_0)$ | none | -220.0 | 260.0 |
| $(\pi,y_\varphi)$ | 10° | -1.5 | 40.2 |

## Comparison with the general statement

- **Doublets:** the test gives $-h$ for $PT$ with spin, and the four-band model has two twofold levels at every $\mathbf k$, for every rotation of the moments.
- **Asymmetry:** $PT$ does not link $\mathbf k$ to $-\mathbf k$, and the model has a touching point at one and a splitting of $4J$ at the other.
- **Dirac points:** $PT$ permits five anticommuting terms. The mirror reduces them to one on the line $x=\pi$, where the test for the subgroup formed with $M$ gives $-h$, and a crossing becomes stable.
- **Control by the moments:** turning the moments away from the $x$ axis by less than a right angle keeps $PT$, breaks the mirror and splits the Dirac points.